# Piezoelectric acoustic mobility in nondegenerate GaAs: angle-averaged coupling and temperature law

## Situation and result

In a piezoelectric crystal strain polarizes the lattice, so a sound wave can carry an electric field. In GaAs this field scatters conduction electrons even where the volume strain vanishes, so transverse waves take part as well as longitudinal ones. The question is what mobility this mechanism alone would give, and how that mobility depends on temperature.

Hartree atomic units are used: $\hbar=e=m_e=4\pi\epsilon_0=1$. The electron charge is $-1$, $T$ stands for $k_BT$, $m$ is the effective mass, and $\epsilon=\kappa/4\pi$ with $\kappa$ the relative permittivity. For nondegenerate electrons in an isotropic parabolic valley at the zone centre, angle-averaged coupling gives

$$
\mu=\frac{16\sqrt{2\pi}\,\epsilon^2}{3e_{14}^2K m^{3/2}T^{1/2}},\qquad
K=\frac{12}{35c_l}+\frac{16}{35c_t}. \tag{1}
$$

Here $e_{14}$ is the piezoelectric constant, and $c_l=\rho v_l^2$ and $c_t=\rho v_t^2$ are the longitudinal and transverse stiffnesses at mass density $\rho$. All material parameters are taken as independent of temperature. In SI units the same result is

$$
\mu=\frac{16\sqrt{2\pi}\,\hbar^2\epsilon^2}{3e\,e_{14}^2K m^{3/2}(k_BT)^{1/2}},\qquad \epsilon=\kappa\epsilon_0 .
$$

The law $T^{-1/2}$ belongs to this mechanism. The total mobility of GaAs also contains polar optical, deformation-potential and impurity scattering, and need not follow it.

## The potential carried by a sound wave

Take a displacement $\mathbf u=u\,\boldsymbol\xi e^{i\mathbf q\cdot\mathbf r}$ with real unit polarization $\boldsymbol\xi$. Its strain amplitude is

$$
S_{jk}=\tfrac12(\partial_ju_k+\partial_ku_j)
=\tfrac{i}{2}(q_j\xi_k+q_k\xi_j)u .
$$

Zincblende symmetry leaves one piezoelectric constant. It multiplies the engineering shear strain $2S_{yz}$:

$$
P_x=2e_{14}S_{yz}=ie_{14}(q_y\xi_z+q_z\xi_y)u,
$$

and cyclically for $P_y,P_z$. Using $S_{yz}$ without the factor 2 would halve the coupling and quadruple the mobility. Projecting on $\hat{\mathbf q}$, each product such as $\hat q_x\hat q_y\xi_z$ occurs twice, so

$$
\hat{\mathbf q}\cdot\mathbf P=ie_{14}q\,A\,u,\qquad
A=\mathbf a\cdot\boldsymbol\xi,\qquad
\mathbf a=2(\hat q_y\hat q_z,\hat q_z\hat q_x,\hat q_x\hat q_y).
$$

Sound is slow compared with light, so the field is electrostatic: $\mathbf E=-i\mathbf q\phi$. Without free charge the longitudinal part of $\mathbf D=\epsilon\mathbf E+\mathbf P$ vanishes:

$$
-i\epsilon q\phi+ie_{14}qAu=0
\quad\Longrightarrow\quad
\phi=\frac{e_{14}}{\epsilon}Au. \tag{2}
$$

The electron energy is $-\phi$; its sign drops out of the scattering rate. The polarization contains one gradient and the field contains another, so $q$ cancels. The permittivity is the static one at fixed strain, since $\mathbf P$ already holds the response to strain.

The field also stiffens the wave. Its energy density relative to the elastic energy density is $(|\hat{\mathbf q}\cdot\mathbf P|^2/\epsilon)/(cq^2|u|^2)=e_{14}^2A^2/(\epsilon c)$. This correction to $c$ is neglected.

## Averages over direction

In an elastically isotropic medium the modes are purely longitudinal or transverse. For the longitudinal mode $\boldsymbol\xi=\hat{\mathbf q}$, hence $A_l=6\hat q_x\hat q_y\hat q_z$.

The sphere averages follow from a vector $\mathbf r=r\hat{\mathbf q}$ with three independent Gaussian components of unit variance. Its length and direction are independent, with $\langle r^4\rangle=3\cdot5=15$ and $\langle r^6\rangle=3\cdot5\cdot7=105$. Since $\langle x^2y^2\rangle=\langle x^2y^2z^2\rangle=1$,

$$
\langle\hat q_x^2\hat q_y^2\rangle=\frac1{15},\qquad
\langle\hat q_x^2\hat q_y^2\hat q_z^2\rangle=\frac1{105}.
$$

Therefore $\langle A_l^2\rangle=36/105=12/35$. The three polarizations form an orthonormal set, so their squared couplings sum to $|\mathbf a|^2$. The two transverse modes together have

$$
\langle A_t^2\rangle=\langle|\mathbf a|^2\rangle-\langle A_l^2\rangle
=4\cdot\frac3{15}-\frac{12}{35}=\frac{16}{35}.
$$

The value $16/35$ is already the sum over both transverse modes and must not be doubled.

## Transition rate

The quantized displacement of a mode has amplitude $(2\rho V\omega)^{-1/2}$ in volume $V$. Absorption carries the phonon number $N$ and emission carries $N+1$. If the phonon energy is neglected in the energy balance, both processes connect the same states $\mathbf k$ and $\mathbf k'=\mathbf k+\mathbf q$, and their strengths add to $(2N+1)/(2\rho V\omega)$. For $\omega\ll T$,

$$
2N+1=\coth\frac{\omega}{2T}
=\frac{2T}{\omega}\left(1+\frac{\omega^2}{12T^2}+\cdots\right).
$$

The leading term is equipartition. With $\omega=vq$ and $\rho v^2=c$, the summed strength is $T/(\rho V\omega^2)=T/(cVq^2)$. Define $K(\hat{\mathbf q})=\sum_sA_s^2/c_s$, whose sphere average is $K$. The golden rule gives

$$
W(\mathbf k,\mathbf k')=2\pi\left(\frac{e_{14}}{\epsilon}\right)^2
\frac{K(\hat{\mathbf q})T}{Vq^2}\,\delta(E-E'). \tag{3}
$$

## Momentum relaxation

First replace $K(\hat{\mathbf q})$ by $K$. In a weak field the electron feels a force $\mathbf F$, and the linearized Boltzmann equation for $f=f_0+f_1$ is

$$
\mathbf F\cdot\mathbf v\,\frac{\partial f_0}{\partial E}
=-\sum_{\mathbf k'}W(\mathbf k,\mathbf k')[f_1(\mathbf k)-f_1(\mathbf k')].
$$

Insert $f_1=-\tau(E)\,\mathbf F\cdot\mathbf v\,\partial f_0/\partial E$. The collisions conserve energy, so $\tau$ and $\partial f_0/\partial E$ leave the sum. The rate now depends on direction through the scattering angle $\theta$ alone, so averaging $\mathbf v'$ over azimuth gives $\mathbf v\cos\theta$. The ansatz therefore solves the equation with $1/\tau=\sum_{\mathbf k'}W(1-\cos\theta)$.

Spin is conserved, so the state sum is $V/(2\pi)^3\int d^3k'$. Its radial part is

$$
\int k'^2dk'\,\delta\!\left(\frac{k^2-k'^2}{2m}\right)=k^2\frac mk=mk .
$$

On the energy shell $q^2=2k^2(1-\cos\theta)$. The angular integral becomes

$$
\int d\Omega'\frac{1-\cos\theta}{q^2}
=\frac{4\pi}{2k^2}=\frac{2\pi}{k^2},
$$

and collecting factors,

$$
\frac1\tau
=2\pi\left(\frac{e_{14}}{\epsilon}\right)^2KT\,
\frac{mk}{8\pi^3}\,\frac{2\pi}{k^2}
=\left(\frac{e_{14}}{\epsilon}\right)^2\frac{KmT}{2\pi k}. \tag{4}
$$

Faster electrons relax more slowly: at a given scattering angle the factor $q^{-2}$ in (3) falls as $k^{-2}$, while the density of final states grows only as $k$.

The total scattering rate lacks the factor $1-\cos\theta$ and diverges at small angles. With a minimum angle $\theta_0$, its ratio to the momentum rate (4) is

$$
\frac12\int_{\theta_0}^{\pi}\frac{\sin\theta\,d\theta}{1-\cos\theta}
=-\ln\sin\frac{\theta_0}{2}.
$$

It equals 5.30 at $10^{-2}$ rad and 7.60 at $10^{-3}$ rad, growing by $\ln10$ per decade. A Monte Carlo code that draws individual collisions thus needs a cutoff or screening. The cutoff removes the fraction $\frac12\int_0^{\theta_0}\sin\theta\,d\theta=\sin^2(\theta_0/2)$ of the momentum rate, which is negligible at these angles.

## Mobility and the exponent

Write $\tau=\tau_0(E/T)^{1/2}$. Putting $k=\sqrt{2mT}$ in (4) gives

$$
\tau_0=\frac{2\pi\epsilon^2\sqrt{2mT}}{e_{14}^2KmT}
=\frac{2\sqrt2\,\pi\epsilon^2}{e_{14}^2K m^{1/2}T^{1/2}} .
$$

For Maxwell-Boltzmann electrons $-\partial f_0/\partial E=f_0/T$. The drift velocity along the force is the average of $v_x$ over $f_1$, so the mobility magnitude is $\mu=\langle v^2\tau\rangle/(3T)$. Since $v^2=2E/m$ and $\langle E\rangle=3T/2$, this equals $\langle E\tau\rangle/(m\langle E\rangle)$. The density of states is proportional to $E^{1/2}$; with $x=E/T$,

$$
\frac{\langle E\tau\rangle}{\langle E\rangle}
=\tau_0\frac{\int_0^\infty x^2e^{-x}dx}{\int_0^\infty x^{3/2}e^{-x}dx}
=\tau_0\frac{\Gamma(3)}{\Gamma(5/2)}
=\frac{8\tau_0}{3\sqrt\pi}.
$$

Dividing by $m$ and inserting $\tau_0$ gives (1), because $\pi\sqrt2/\sqrt\pi=\sqrt{2\pi}$.

The exponent has two sources. Let the phonons have temperature $T_p$ and the electrons a Maxwell distribution at $T_e$. Then $\tau\propto k/T_p$, and

$$
\mu=\frac{\langle v^2\tau\rangle}{3T_e}
\propto\frac{T_e\,T_e^{1/2}}{T_eT_p}=T_p^{-1}T_e^{1/2}.
$$

More phonons lower the mobility; faster electrons partly offset this. Numerical integration with the two temperatures varied separately gives the exponents $-1$ and $+1/2$.

The mean free path gives another reading. At $E=T$ it is

$$
\ell=\frac{k\tau}{m}=\frac{4\pi\epsilon^2}{e_{14}^2Km},
$$

which does not depend on temperature. The mobility scales as $\ell/(mv)$ with $v\propto T^{1/2}$.

## Comparison with deformation-potential scattering

A longitudinal wave also shifts the band edge by $D\,\nabla\cdot\mathbf u=iDqu$, where $D$ is the deformation potential. The piezoelectric energy from (2) is real relative to $u$, and this one is imaginary, so the squared magnitudes add without a cross term. In (3), $(e_{14}/\epsilon)^2K$ is replaced by $(e_{14}/\epsilon)^2K+D^2q^2/c_l$. The added term cancels $q^{-2}$, the angular integral is $\int(1-\cos\theta)d\Omega'=4\pi$, and

$$
\frac1{\tau_D}=2\pi\frac{D^2T}{c_l}\frac{mk}{8\pi^3}4\pi
=\frac{D^2mkT}{\pi c_l}.
$$

Now $\tau_D\propto T^{-1}E^{-1/2}$, which gives a mobility proportional to $T^{-3/2}$. Equating this rate to (4) gives the crossover wavenumber

$$
k_c^2=\frac{(e_{14}/\epsilon)^2Kc_l}{2D^2}.
$$

Of these two mechanisms the piezoelectric one dominates for $k<k_c$, hence at low temperature. When both matter, the rates must be added at each energy before the thermal average; adding inverse mobilities is an approximation, since the two times depend differently on energy.

## What the angle average leaves out

With the full $K(\hat{\mathbf q})$, the relaxation problem on one energy shell is $L\varphi=n_x$. Here $\mathbf n=\mathbf k/k$, the field lies along $x$, and $L\varphi=\sum_{\mathbf k'}W[\varphi(\mathbf n)-\varphi(\mathbf n')]$. The effective time in the mobility is $\tau_{\rm eff}=3\langle n_x\varphi\rangle$, with the brackets an average over the sphere. Because $W$ is symmetric, $L$ is symmetric and $\langle\psi L\psi\rangle\ge0$. The Cauchy-Schwarz inequality for any trial function $\psi$ reads

$$
\langle n_x\psi\rangle^2=\langle\varphi L\psi\rangle^2
\le\langle\varphi L\varphi\rangle\langle\psi L\psi\rangle
=\frac{\tau_{\rm eff}}3\langle\psi L\psi\rangle .
$$

Choose $\psi=n_x$. Then

$$
\langle n_xLn_x\rangle=\frac12\Big\langle\sum_{\mathbf k'}W\,(n_x-n_x')^2\Big\rangle,
\qquad (n_x-n_x')^2=\frac{q^2\hat q_x^2}{k^2}.
$$

The $q^2$ cancels the one in $W$, leaving $K(\hat{\mathbf q})\hat q_x^2$. Rotating the pair $\mathbf k,\mathbf k'$ rigidly shows that $\hat{\mathbf q}$ is uniformly distributed at each $\theta$. Cubic symmetry makes the averages with $\hat q_x^2$, $\hat q_y^2$ and $\hat q_z^2$ equal, so $\langle K(\hat{\mathbf q})\hat q_x^2\rangle=K/3$. This is the value for a constant coupling $K$, for which $\langle n_xLn_x\rangle=1/(3\tau)$. With $\langle n_x^2\rangle=1/3$, the inequality becomes $\tau_{\rm eff}\ge\tau$.

Formula (1) is thus a lower bound on the mobility from the anisotropic kernel (3). Energy and temperature enter $L$ through the common factor $mT/k$, so the mobility is raised by a constant factor and the exponent stays $-1/2$. For the parameters below, polynomial trial functions up to degree 11 give the factor 1.0019, unchanged to the printed digits from degree 9.

The momentum-loss rate itself varies more with direction. For $\mathbf k$ along [100], $\hat q_x^2=(1-\cos\theta)/2=w$ is uniform on $(0,1)$. Averaging over azimuth,

$$
\langle A_l^2\rangle=36\int_0^1\frac{w(1-w)^2}{8}dw=\frac38,
$$

$$
\langle|\mathbf a|^2\rangle
=4\int_0^1\left[w(1-w)+\frac{(1-w)^2}{8}\right]dw=\frac56 .
$$

The transverse share is $5/6-3/8=11/24$. In the example the rate is 1.024 times its directional average; along [111] the computed ratio is 0.972.

Real GaAs is elastically anisotropic. For general stiffness constants let $\Gamma_{jk}=\sum_{il}c_{ijkl}\hat q_i\hat q_l$, whose eigenvectors are the polarizations and whose eigenvalues are $c_s=\rho v_s^2$. Spectral decomposition gives

$$
K(\hat{\mathbf q})=\sum_s\frac{(\mathbf a\cdot\boldsymbol\xi_s)^2}{c_s}
=\mathbf a^{\mathsf T}\Gamma^{-1}\mathbf a .
$$

Its sphere average replaces $K$ in (1). The difference can matter: for $c_{11},c_{12},c_{44}\approx118.8,\ 53.8,\ 59.4$ GPa, close to GaAs, this average is 302 a.u., whereas the isotropic formula with the Voigt averages $c_l=(3c_{11}+2c_{12}+4c_{44})/5$ and $c_t=(c_{11}-c_{12}+3c_{44})/5$ gives 348 a.u., 15% too large. The argument for the bound and the exponent used cubic symmetry, not elastic isotropy, and carries over.

## Worked example

The inputs are round model values for a zincblende semiconductor, not measured data for GaAs: $m=0.07$, $\kappa=13$, $e_{14}=0.003$, $c_l=0.005$, $c_t=0.002$ and $\rho=900$, with electron density $n=10^{-12}$, all in atomic units. Then $\epsilon=13/4\pi=1.0345$ and

$$
K=68.57+228.57=297.14 .
$$

Transverse waves supply $228.57/297.14=77\%$ of the averaged coupling. At 300 K, $T=9.500\times10^{-4}$ and $k=\sqrt{2mT}=0.011533$. Equation (4) gives

$$
\tau_0=\frac{2\pi(0.011533)(1.0345)^2}
{(0.003)^2(297.14)(0.07)(9.500\times10^{-4})}
=4.36\times10^5 ,
$$

$$
\mu=\frac{8}{3\sqrt\pi}\,\frac{4.36\times10^5}{0.07}
=9.37\times10^6\ \text{a.u.}
$$

One atomic unit of mobility is $0.042544\ \mathrm{cm^2/(V\,s)}$, so $\mu=3.99\times10^5\ \mathrm{cm^2/(V\,s)}$. At 50 K the result is $9.77\times10^5\ \mathrm{cm^2/(V\,s)}$. The ratio is $2.45=\sqrt6$, as the law requires.

The stiffening scale $e_{14}^2/(\epsilon c_t)$ is 0.00435, so its neglect is consistent at the level of a few parts per thousand.

## Where the law fails

**Phonon energy.** The largest phonon energy in an elastic collision is $2kv_l$. At $E=T$ its ratio to $T$ is $\sqrt{8mv_l^2/T}$: 0.057 at 300 K and 0.14 at 50 K in the example. The resulting change in the momentum-loss rate can be derived. Put $s=mv$. Energy conservation fixes the cosine between $\mathbf q$ and $\mathbf k$ at $(-q/2+s)/k$ for absorption and $(q/2+s)/k$ for emission. The momentum-loss rate of one mode is then proportional to

$$
B=\int_0^{2(k+s)}\!\!N\frac{q(q/2-s)}{k}dq
+\int_0^{2(k-s)}\!\!(N+1)\frac{q(q/2+s)}{k}dq .
$$

Insert $N=T/(vq)-\frac12+vq/(12T)$. The first term gives

$$
\frac{T}{vk}\left[(k+s)^2-2s(k+s)+(k-s)^2+2s(k-s)\right]
=\frac{2Tk}{v}\left(1-\frac{s^2}{k^2}\right).
$$

The terms $\mp\frac12$ give $(-8k^2s+4k^2s)/(2k)=-2ks$ to first order in $s$, and the last term gives $vk^3/(3T)$. Relative to $2Tk/v$, the corrections at $k^2=2mT$ are $-\frac12$, $-1$ and $+\frac13$ times $mv^2/T$, in total $-7mv^2/(6T)$. Weighting each mode by its share of $K$, with $\sum\langle A^2\rangle=4/5$, the change in the rate is

$$
-\frac{7}{6}\cdot\frac45\,\frac{m}{\rho KT}=-\frac{14m}{15\rho KT}.
$$

This is $-0.026\%$ at 300 K and $-0.15\%$ at 50 K, in agreement with direct integration using Bose factors. These figures concern the rate at $E=T$, not the full inelastic mobility. The mobility correction is also of order $mv^2/T$ but has a smaller coefficient: a variational estimate with the trial function $v\tau$ gives $+mv^2/(4T)$ per mode, about $+0.03\%$ at 50 K.

**Screening.** Static Debye screening divides $\phi$ by $1+q_D^2/q^2$, where $q_D^2=n/(\epsilon T)$. With $a=q_D^2/4k^2$ and $w=q^2/4k^2$, the momentum rate is multiplied by

$$
\int_0^1\frac{w^2dw}{(w+a)^2}
=1-2a\ln\frac{1+a}{a}+\frac{a}{1+a}.
$$

At thermal energy $a\propto n/T^2$, so at fixed density screening grows on cooling and the mobility departs from the $T^{-1/2}$ law. In the example the rate changes by $-0.13\%$ at 50 K and by $-0.005\%$ at 300 K. These figures are small because the model density is very low, $6.7\times10^{12}\ \mathrm{cm^{-3}}$. At 50 K the same formula gives $-8\%$ at $10^{15}\ \mathrm{cm^{-3}}$ and $-39\%$ at $10^{16}\ \mathrm{cm^{-3}}$, where degeneracy also begins to matter.

**Nonparabolicity.** For a band $k^2=2mE(1+\alpha E)$ the velocity is $k/[m(1+2\alpha E)]$, the density of states is proportional to $k(1+2\alpha E)$, and $\tau\propto k/(1+2\alpha E)$ if the overlap of Bloch functions is ignored. To first order the mobility changes by $-6\alpha T-\frac{15}{4}\alpha T=-\frac{39}{4}\alpha T$. With $\alpha\approx0.61\ \mathrm{eV^{-1}}$, typical of GaAs, the full integral lowers the mobility by 2.5% at 50 K and 13% at 300 K, and the local exponent at 300 K is about $-0.63$. At room temperature and low density this is the largest of the corrections listed here.

**Degeneracy.** Maxwell-Boltzmann statistics require $n/[2(mT/2\pi)^{3/2}]\ll1$. This parameter is $2\times10^{-4}$ at 50 K here and grows on cooling.

The remaining intermediate values are in the numerical output below.

## Computed results

```
effective mass = 0.07 electron masses
relative permittivity = 13.0
permittivity eps = 1.03451 a.u.
piezoelectric constant e14 = 0.0030 a.u.
longitudinal stiffness = 0.0050 a.u.
transverse stiffness = 0.0020 a.u.
mass density = 900.0 a.u.
electron density = 1.0e-12 a.u.
longitudinal sound speed = 0.002357 a.u.
transverse sound speed = 0.001491 a.u.
average longitudinal coupling = 0.342857 (no unit)
average summed transverse coupling = 0.457143 (no unit)
longitudinal part of K = 68.5714 a.u.
transverse part of K = 228.5714 a.u.
K = 297.1429 a.u.
stiffening scale e14^2/(eps c_t) = 0.00435 (no unit)
mobility conversion: 1 a.u. = 0.042544 cm^2/(V s)
T = 50 K: thermal energy = 1.583406e-04 hartree
  k at E=T = 0.004708 a.u.; tau = 1.06809e+06 a.u.
  mobility = 2.29564e+07 a.u. = 9.7665e+05 cm^2/(V s)
  largest elastic-limit phonon energy/T = 0.1402 (no unit)
  inelastic rate change = -0.1542 percent
  screening rate change = -0.1251 percent; degeneracy = 2.13e-04 (no unit)
T = 100 K: thermal energy = 3.166812e-04 hartree
  k at E=T = 0.006658 a.u.; tau = 7.55256e+05 a.u.
  mobility = 1.62327e+07 a.u. = 6.9060e+05 cm^2/(V s)
  largest elastic-limit phonon energy/T = 0.0991 (no unit)
  inelastic rate change = -0.0771 percent
  screening rate change = -0.0360 percent; degeneracy = 7.55e-05 (no unit)
T = 200 K: thermal energy = 6.333623e-04 hartree
  k at E=T = 0.009417 a.u.; tau = 5.34046e+05 a.u.
  mobility = 1.14782e+07 a.u. = 4.8833e+05 cm^2/(V s)
  largest elastic-limit phonon energy/T = 0.0701 (no unit)
  inelastic rate change = -0.0386 percent
  screening rate change = -0.0102 percent; degeneracy = 2.67e-05 (no unit)
T = 300 K: thermal energy = 9.500435e-04 hartree
  k at E=T = 0.011533 a.u.; tau = 4.36047e+05 a.u.
  mobility = 9.37193e+06 a.u. = 3.9872e+05 cm^2/(V s)
  largest elastic-limit phonon energy/T = 0.0572 (no unit)
  inelastic rate change = -0.0257 percent
  screening rate change = -0.0048 percent; degeneracy = 1.45e-05 (no unit)
mobility exponent = -0.500000 (no unit)
phonon-temperature exponent = -1.000000 (no unit)
electron-temperature exponent = 0.500000 (no unit)
rate/average for k along [100] = 1.02364 (no unit)
rate/average for k along [111] = 0.97222 (no unit)
angular mobility factor, degree 1 = 1.000000 (no unit)
angular mobility factor, degree 5 = 1.001855 (no unit)
angular mobility factor, degree 9 = 1.001938 (no unit)
angular mobility factor, degree 11 = 1.001938 (no unit)
total/momentum rate, cutoff 1e-02 rad = 5.2983 (no unit)
total/momentum rate, cutoff 1e-03 rad = 7.6009 (no unit)
total/momentum rate, cutoff 1e-04 rad = 9.9035 (no unit)
```
